\section*{When do bound defect pairs outnumber their isolated constituents?}

\section{What a positive binding energy compares}

\paragraph{Q.} I have computed two point defects, $A$ and $B$, and the complex $AB$ in which they sit next to each other. The binding energy is positive, so the complex is the lower-energy arrangement. I conclude that in equilibrium most of these defects are found as complexes, and that I can leave the isolated ones out of my model. Is anything missing?

\paragraph{A.} The energy comparison is right, but it answers a different question. Let us fix the definitions. For a defect $X$ of charge $q_X$ (in units of the elementary charge), the formation energy is
\begin{equation}
E_X=E_{\rm tot}(X)-E_{\rm tot}({\rm host})-\sum_i n_i^X\mu_i+q_XE_F ,
\label{eq:form}
\end{equation}
where $n_i^X$ atoms of species $i$ are added (negative if removed), $\mu_i$ is the chemical potential of their reservoir and $E_F$ is the Fermi level, on the same energy scale as the total energies. Total energies of charged periodic cells are taken to be already corrected for the finite cell size. The binding energy, positive for attraction, is
\begin{equation}
E_b=E_A+E_B-E_{AB}.
\label{eq:bind}
\end{equation}
If the complex contains the atoms and the charge of its parts, then $n_i^{AB}=n_i^A+n_i^B$ and $q_{AB}=q_A+q_B$. Inserting \eqref{eq:form} in \eqref{eq:bind}, the terms in $\mu_i$ and $E_F$ cancel:
\begin{equation}
E_b=E_{\rm tot}(A)+E_{\rm tot}(B)-E_{\rm tot}(AB)-E_{\rm tot}({\rm host}).
\end{equation}
So $E_b$ compares two arrangements of an $A$ and a $B$ that both already exist. It does not know what it costs to make them, and the populations do.

\paragraph{Q.} Then show me the populations.

\paragraph{A.} Assume full equilibrium with the reservoirs, few defects, and no vibrational entropy beyond that of the host. Let $N_X$ defects of kind $X$ be distributed over $M_X$ possible placements, counting both sites and orientations. To leading order in dilution the kinds do not obstruct one another, and the free energy, with the reservoirs included, is
\begin{equation}
G=\sum_X\left[N_XE_X-kT\ln\frac{M_X!}{N_X!\,(M_X-N_X)!}\right].
\end{equation}
Stirling's formula turns the logarithm into $M_X\ln M_X-N_X\ln N_X-(M_X-N_X)\ln(M_X-N_X)$. Its derivative with respect to $N_X$ is $-\ln N_X-1+\ln(M_X-N_X)+1$, so that
\begin{equation}
\frac{\partial G}{\partial N_X}=E_X+kT\ln\frac{N_X}{M_X-N_X}\simeq E_X+kT\ln\frac{N_X}{M_X},
\label{eq:mu}
\end{equation}
the last step using $N_X\ll M_X$. With open reservoirs each $N_X$ adjusts freely, each derivative vanishes, and $N_X=M_Xe^{-E_X/kT}$.

Let $A$ and $B$ have $N$ sites each, and let the pair have $\theta N$ placements. Per site,
\begin{equation}
x_A=e^{-E_A/kT},\qquad x_B=e^{-E_B/kT},\qquad x_{AB}=\theta e^{-(E_A+E_B-E_b)/kT}.
\label{eq:pop}
\end{equation}
Dividing, $E_A$ cancels from the first ratio and $E_B$ from the second:
\begin{equation}
\frac{x_{AB}}{x_A}=\theta e^{(E_b-E_B)/kT},\qquad
\frac{x_{AB}}{x_B}=\theta e^{(E_b-E_A)/kT}.
\label{eq:ratios}
\end{equation}

\paragraph{Q.} The partner's formation energy appears in each ratio. Why the partner's?

\paragraph{A.} To turn an isolated $A$ into a complex, a $B$ must be supplied. That costs $E_B$, and binding returns $E_b$. With one pair placement per site ($\theta=1$), isolated $A$ is the commoner object whenever the refund is smaller than the price; a larger $\theta$ favours the pair.

For equal placement counts, $\theta=1$, an exponential in \eqref{eq:ratios} exceeds one precisely when its exponent is positive. Both ratios exceed one if and only if
\begin{equation}
E_b>\max(E_A,E_B).
\label{eq:crit}
\end{equation}
For other $\theta$, taking logarithms gives $E_b>\max(E_A,E_B)-kT\ln\theta$. Diluteness also requires $E_{AB}$ to be positive and several $kT$ in size, so $E_b$ must stay below $E_A+E_B$.

\paragraph{Q.} So what does a positive $E_b$ guarantee?

\paragraph{A.} More pairs than chance would give. From \eqref{eq:pop},
\begin{equation}
x_{AB}=\theta x_Ax_B\,e^{E_b/kT}.
\label{eq:mass}
\end{equation}
Unbound defects would be neighbours with probability $\theta x_Ax_B$ per site, and attraction multiplies this by $e^{E_b/kT}>1$. But the product of two small fractions is far smaller than either of them, and a large enhancement can leave it so.

These laws were tested by summing over all 1024 occupations of a ring of ten alternating $A$ and $B$ sites, with $E_A=1.2$~eV, $E_B=0.9$~eV, $kT=0.1$~eV, $\theta=1$ and 2, and seven binding energies from 0.3 to 1.4~eV. Each defect could bind one partner at most. The ratios \eqref{eq:ratios} and the enhancement \eqref{eq:mass} held to within a relative deviation of 0.3\%, and pairs exceeded both constituents in just those cases where the threshold was passed.

\section{A vacancy and a solute in copper}

\paragraph{Q.} Give me numbers for a case with a respectable attraction, say 0.2~eV.

\paragraph{A.} Take a vacancy $V$ and a substitutional solute $S$ in fcc copper at 1000~K, where $kT=0.0862$~eV. The vacancy formation energy, 1.2~eV, and the lattice parameter, 0.361~nm, are rough typical values. The solute is unnamed: its solution energy of 0.5~eV from a reservoir and the binding energies are round choices. Both defects use the same lattice of $8.50\times10^{22}$ sites per cm$^3$ ($8.50\times10^{28}$~m$^{-3}$), but a vacancy has 12 nearest neighbours, so $\theta=12$. The isolated fractions are
\begin{align}
x_V&=e^{-1.2/0.0862}=9.0\times10^{-7},\\
x_S&=e^{-0.5/0.0862}=3.0\times10^{-3}.
\end{align}
With $E_b=0.2$~eV the pair costs $1.2+0.5-0.2=1.5$~eV, and
\begin{equation}
x_{VS}=12\,e^{-1.5/0.0862}=3.3\times10^{-7}.
\end{equation}
In concentrations, there are $2.8\times10^{16}$ pairs, $7.6\times10^{16}$ isolated vacancies and $2.6\times10^{20}$ isolated solutes per cm$^3$. Attraction has raised the number of pairs tenfold over chance, yet there are 0.37 pairs per isolated vacancy and $1.1\times10^{-4}$ per isolated solute.

\paragraph{Q.} How much binding would reverse that?

\paragraph{A.} The twelve orientations lower each threshold by $kT\ln12=0.214$~eV. Pairs overtake vacancies at $0.5-0.214=0.286$~eV, and solutes at $1.2-0.214=0.986$~eV. At 0.4~eV there are 3.8 pairs per vacancy but still $1.1\times10^{-3}$ per solute. At a hypothetical 1.1~eV, if binding stops at the pair, the dilute formulas give $1.3\times10^4$ and 3.8, so pairs exceed both. There are then about 0.011 pairs per site, covering about 2\% of the sites. Site blocking lowers the 3.8 by about 2\% if only overlap is forbidden, and by about 12\% if a solute or pair counts as isolated only when no further defect touches it. This last binding is below the 1.2~eV of the vacancy: with $\theta=1$ it would have failed, and the orientations decide the case.

\paragraph{Q.} With 1.1~eV per bond, would one vacancy not collect several solutes?

\paragraph{A.} It would, unless the first solute saturates it. Suppose a second solute binds as strongly and the solutes ignore each other. There are $\binom{12}{2}=66$ ways to place two of them, so
\begin{equation}
\frac{x_{VS_2}}{x_{VS}}=\frac{66\,x_Vx_S^2e^{2E_b/kT}}{12\,x_Vx_Se^{E_b/kT}}=5.5\,x_S\,e^{E_b/kT}.
\end{equation}
This is 0.17 at 0.2~eV, a modest correction. At 0.4~eV it is already 1.7: pairs still outnumber bare vacancies, but they are no longer the commonest complex. At 1.1~eV it is $5.8\times10^3$, and the pair picture has collapsed.

The difficulty is general. If each defect can bind a partner on two sides with the same $E_b$, lengthening a chain $ABAB\ldots$ by one $A$ and one $B$ costs $E_A+E_B-2E_b$. When \eqref{eq:crit} holds, $E_b>E_A$ and $E_b>E_B$; adding these gives $2E_b>E_A+E_B$, and the cost is negative. Chains then grow until something else stops them. Once \eqref{eq:crit} holds, dominance by pairs therefore needs binding that saturates, or a sufficiently weaker second bond. Below that there can be a narrow window: two-sided binding means $\theta=2$, so pairs outnumber both isolated kinds already above $\max(E_A,E_B)-kT\ln2$, while straight chains stay finite as long as $2E_b<E_A+E_B$. The window exists only if $|E_A-E_B|<2kT\ln2$, and in it longer chains taken together outnumber the pairs. With $r_A=x_Ae^{E_b/kT}$ and $r_B=x_Be^{E_b/kT}$, summing the geometric series of chain weights gives $(r_A+r_B+2r_Ar_B)/[2(1-r_Ar_B)]$ longer chains per pair, which exceeds one when $r_A$ and $r_B$ both exceed $1/2$. Chains that can bend, or defects with more than two bonds, aggregate at smaller $E_b$. If bonds were additive for both defects in the copper model, alternating (001) layers of $V$ and $S$ would have eight bonds per vacancy--solute couple and cost $1.7~{\rm eV}-8E_b$, which is negative above 0.21~eV.

\paragraph{Q.} How far can I trust the 0.2~eV verdict? You left out vibrations, and my energies are not perfect.

\paragraph{A.} A formation entropy $S_X$ replaces $E_X$ by $E_X-TS_X$ in \eqref{eq:ratios}, if the pair's entropy is the sum of its parts'. A rough $2k$ for the vacancy lowers the solute threshold by $2kT=0.17$~eV and raises pairs per solute to $8\times10^{-4}$. An energy error of 0.1~eV can change a ratio by a factor of 3.2. Even both together leave pairs far below solutes, so the statement that pairs do not outnumber both constituents survives.

The comparison with vacancies is less secure. An entropy of $1k$ for the solute multiplies 0.37 by $e$, giving 1.0. At this binding energy the calculation cannot say whether vacancies are mostly isolated or mostly paired. Site blocking is smaller, changing the ratios by a fraction of order $12x_S=0.04$ at most, and divacancies bound by 0.2~eV would number $5\times10^{-5}$ per vacancy.

\section{Cooling, with and without reservoirs}

\paragraph{Q.} At 1000~K entropy favours separation. Surely cooling brings the pairs out?

\paragraph{A.} That depends on what is held fixed. Keep the reservoirs connected and the formation energies constant. Then
\begin{equation}
\frac{d}{dT}\ln\frac{x_{AB}}{x_A}
=\frac{d}{dT}\left[\ln\theta-\frac{E_B-E_b}{kT}\right]
=\frac{E_B-E_b}{kT^2}.
\end{equation}
For $E_b<E_B$ this is positive, so cooling lowers the ratio: partners disappear into the reservoir faster than binding gathers the remaining ones. In the copper model with 0.2~eV, going from 1000 to 600~K takes pairs per vacancy from 0.37 down to 0.036, and pairs per solute from $1.1\times10^{-4}$ to $4.8\times10^{-8}$.

\paragraph{Q.} But I have in mind a sample in which pairs do form on cooling.

\paragraph{A.} Then its defects probably cannot leave. Let the totals per site, $t_A$ and $t_B$, be frozen while the defects can still move and meet, and let each defect bind one partner at most. Now one variable is free, the pair fraction $p$. Making a pair removes one $A$ and one $B$, so at the minimum of $G$ the derivatives \eqref{eq:mu} satisfy
\begin{equation}
E_A+kT\ln x_A+E_B+kT\ln x_B=E_{AB}+kT\ln\frac{p}{\theta}.
\end{equation}
Collecting the energies into $E_b$ and exponentiating recovers \eqref{eq:mass}, now with $x_A=t_A-p$ and $x_B=t_B-p$:
\begin{equation}
p=K(t_A-p)(t_B-p),\qquad K=\theta e^{E_b/kT}.
\label{eq:frozen}
\end{equation}
For any $E_b>0$, $K$ grows on cooling, and $p$ with it. This is the setting in which your intuition works.

Take equal totals $t$. Pairs outnumber each isolated kind when $p>t-p$, that is, $p>t/2$. At $p=t/2$, \eqref{eq:frozen} reads $t/2=Kt^2/4$, so $K=2/t$. Since $K=p/(t-p)^2$ increases with $p$, the condition is $K>2/t$, or
\begin{equation}
E_b>kT\ln\frac{2}{\theta t}.
\end{equation}
For $t=10^{-4}$, $\theta=12$ and 300~K the threshold is 0.19~eV, and 0.2~eV just suffices.

\paragraph{Q.} So for frozen defects, positive binding and a low enough temperature do make pairs dominant?

\paragraph{A.} For equal totals, yes. For unequal ones there is a limit that no binding energy can lift. Let $t_A\le t_B$. Pairs exceed isolated $B$ when $p>t_B-p$, so $p>t_B/2$; but $p$ cannot exceed $t_A$. Hence $t_B<2t_A$ is necessary.

Quench the copper model from 1000 to 300~K, keeping its totals, $1.23\times10^{-6}$ for vacancies and $3.02\times10^{-3}$ for solutes. With $E_b=0.2$~eV there are now 83 pairs per isolated vacancy: nearly every vacancy is paired. This relies on saturation: with an equally strong second bond there would be $5.5\,x_Se^{E_b/kT}=38$ two-solute clusters per pair at 300~K. Pairs per isolated solute are still $4.0\times10^{-4}$, because there are too few vacancies to go round. ``Most vacancies are in complexes'' and ``complexes are the most common defect'' are different statements.

\paragraph{Q.} Does your criterion \eqref{eq:crit} then simply not apply to frozen samples?

\paragraph{A.} It applies with the right energies. Equation \eqref{eq:mass} gives $p/x_A=\theta x_Be^{E_b/kT}$, which exceeds one when $E_b>-kT\ln x_B-kT\ln\theta$. The quantity $-kT\ln x_B$ is the formation energy that $B$ would need, at an adjusted chemical potential, to have its actual isolated population. The same holds with $A$ and $B$ exchanged. Formation energies from the original reservoirs are the wrong ones to insert after a quench.

\section{Charged defects in an insulator}

\paragraph{Q.} My own defects are charged, in a wide-gap oxide. Which Fermi level should I use?

\paragraph{A.} The one set by charge neutrality. Let $A$ be a donor with charge $+1$, $B$ an acceptor with charge $-1$, and the pair neutral. Measuring $E_F$ from the valence edge,
\begin{equation}
E_A=a+E_F,\qquad E_B=b-E_F,\qquad E_A+E_B=a+b .
\end{equation}
The sum, $E_b$ and $E_{AB}$ do not depend on $E_F$, but the larger of $E_A$ and $E_B$ does. If $A$ and $B$ compensate each other and carriers are negligible, neutrality requires $x_A=x_B$. With equal site counts this means $E_A=E_B=(a+b)/2$, and the mean is the threshold. Since the sum is fixed, any other Fermi level raises the larger energy, and with it the threshold.

The finite-size correction matters here, because the errors of the two charged cells add in $E_b$ while the neutral pair has no such charge term. For a cubic cell of 1~nm and a dielectric constant of 10, the leading term is 0.20~eV per singly charged defect; left out, it makes $E_b$ too small by about 0.4~eV.

As a model with round parameters, take $a=-0.6$~eV, $b=4.6$~eV, a gap of 6~eV, $2\times10^{22}$ sites and effective band densities of $10^{19}$ per cm$^3$, $\theta=1$, 1000~K and $E_b=2.5$~eV, and let binding stop at the pair. Solving for neutrality gives $E_F=2.60$~eV and $E_A=E_B=2.00$~eV. There are $1.7\times10^{12}$ of each isolated defect and $5.5\times10^{14}$ pairs per cm$^3$, so pairs dominate.

Now add $10^{18}$~cm$^{-3}$ fixed donors, taken not to bind $B$ themselves. Acceptors form to compensate them, so $x_B=10^{18}/(2\times10^{22})=5\times10^{-5}$ and $E_B=-kT\ln x_B=0.85$~eV. This leaves $E_A=4.0-0.85=3.15$~eV, which is the new threshold. The neutral pairs remain at $5.5\times10^{14}$~cm$^{-3}$, but isolated $B$ is at $10^{18}$~cm$^{-3}$. The same 2.5~eV that sufficed before no longer does.

\paragraph{Q.} How do these models compare with real samples?

\paragraph{A.} The assumption most easily broken is the open reservoir. In a copper alloy the solute content is normally set by composition. With 1\% isolated solute instead of the model's 0.3\%, and vacancies still in equilibrium at 1000~K, 0.2~eV gives $12\times0.01\times10.2=1.2$ pairs per vacancy instead of 0.37, while pairs per solute stay at $1.1\times10^{-4}$ to leading order. Larger clusters are then no longer a small correction: if further solutes bind equally strongly and ignore each other, there are $5.5\times0.01\times10.2=0.56$ two-solute clusters per pair. After a real quench, vacancies can also be lost to surfaces and dislocations and solutes can precipitate, which the frozen model excludes. In a gate oxide near its operating temperature, defects left by processing may be unable to exchange atoms with any reservoir. Equation \eqref{eq:frozen} is then the better start if they can still move and meet; if they cannot, neither equilibrium applies and the history decides. An amorphous oxide also has a spread of site energies, so one $E_A$ and one $E_B$ do not describe it.

\paragraph{Q.} Then beside each binding energy I should report both formation energies, at the stated chemical potentials and Fermi level, and the number of pair orientations.

\paragraph{A.} Yes, and say whether the totals are open or frozen, and if frozen, how large they are. With those and the temperature, a reader can estimate the populations within the assumptions made here; the numerical output below lists results for the main cases.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Enumeration: largest relative error of laws = 2.9e-03
Runaway ring: isolated defects + pairs per cell = 4.6e-07
Cu example: T = 1000 K, kT = 0.08617 eV
Vacancy formation energy (rough) = 1.20 eV
Solute solution energy (chosen) = 0.50 eV
Lattice parameter (rough) = 0.361 nm
Site density = 8.502e+22 cm^-3 = 8.502e+28 m^-3
Nearest neighbours = 12, kT ln(z) = 0.214 eV
Isolated vacancies: fraction 8.959e-07, 7.617e+16 cm^-3
Isolated solutes: fraction 3.021e-03, 2.568e+20 cm^-3
Binding for pairs > vacancies = 0.286 eV
Binding for pairs > solutes = 0.986 eV
Binding 0.2 eV: E_pair = 1.50 eV, enhancement = 1.018e+01
  pairs: fraction 3.308e-07, 2.812e+16 cm^-3
  pairs/vacancies = 3.692e-01, pairs/solutes = 1.095e-04
Binding 0.4 eV: E_pair = 1.30 eV, enhancement = 1.037e+02
  pairs: fraction 3.369e-06, 2.864e+17 cm^-3
  pairs/vacancies = 3.760e+00, pairs/solutes = 1.115e-03
Binding 1.1 eV: E_pair = 0.60 eV, enhancement = 3.497e+05
  pairs: fraction 1.136e-02, 9.657e+20 cm^-3
  pairs/vacancies = 1.268e+04, pairs/solutes = 3.760e+00
Equilibrium 600 K, binding 0.2 eV: pairs/vacancies = 3.625e-02
Equilibrium 600 K, binding 0.2 eV: pairs/solutes = 4.781e-08
Frozen totals: vacancies 1.227e-06, solutes 3.021e-03
Quench to 300 K: pairs/vacancies = 83.0
Quench to 300 K: pairs/solutes = 4.014e-04
Equal frozen totals 1e-04, 300 K: threshold = 0.192 eV
Vacancy entropy 2 k: threshold shift = 0.172 eV
  pairs/solutes at 0.2 eV becomes 8.091e-04
Solute entropy 1 k: pairs/vacancies at 0.2 eV becomes 1.004
Energy error 0.1 eV: ratio changes by factor 3.19
Two-solute clusters/pairs, each bond 0.2 eV = 0.169
Two-solute clusters/pairs, each bond 1.1 eV = 5.811e+03
Site blocking estimate z*x_solute = 0.036
Divacancies/vacancies for 0.2 eV binding = 5.47e-05
Charged model: gap 6.0 eV, T 1000 K, binding 2.5 eV
  E_A, E_B at valence edge = -0.6, 4.6 eV; mean 2.0 eV
  sites 2e+22 cm^-3, band densities 1e+19 cm^-3
Fixed donors 0e+00 cm^-3: Fermi level = 2.600 eV
  E_A = 2.000 eV, E_B = 2.000 eV, threshold = 2.000 eV
  A, B, pair = 1.67e+12, 1.67e+12, 5.51e+14 cm^-3
Fixed donors 1e+18 cm^-3: Fermi level = 3.747 eV
  E_A = 3.147 eV, E_B = 0.853 eV, threshold = 3.147 eV
  A, B, pair = 2.77e+06, 1.00e+18, 5.51e+14 cm^-3
\end{verbatim}
